# A reciprocal-sum cross section for phonon scattering by embedded nanoparticles: a numerical check

```python
"""Phonon scattering by an embedded sphere: test of the reciprocal-sum rule
   1/sigma = 1/sigma_R + 1/sigma_g,
   sigma_R = (4/9) pi R^2 delta^2 x^4,  sigma_g = 2 pi R^2,
whose crossing is x_c = (9/2)^(1/4)/sqrt(|delta|).
R: radius; delta: relative density excess; x = omega R/v; v: host speed;
kappa: stiffness ratio sphere/host. Q means cross section/(pi R^2).
The rule is compared with exact partial waves of the scalar wave equation.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn


def wave_coefficients(x, delta, kappa=1.0):
    """Outgoing-wave coefficients from continuity of u and stiffness*du/dr."""
    order = np.arange(int(x + 4 * x ** (1 / 3) + 8) + 1)
    y = x * np.sqrt((1 + delta) / kappa)
    j, dj = spherical_jn(order, x), spherical_jn(order, x, derivative=True)
    h = j + 1j * spherical_yn(order, x)
    dh = dj + 1j * spherical_yn(order, x, derivative=True)
    jin = spherical_jn(order, y)
    djin = spherical_jn(order, y, derivative=True)
    top = x * dj * jin - kappa * y * djin * j
    bottom = kappa * y * djin * h - x * dh * jin
    return order, top / bottom


def q_exact(x, delta, kappa=1.0):
    order, a = wave_coefficients(x, delta, kappa)
    return 4 / x**2 * np.sum((2 * order + 1) * abs(a) ** 2)


def q_transport(x, delta, kappa=1.0):
    order, a = wave_coefficients(x, delta, kappa)
    overlap = np.sum(2 * (order[:-1] + 1) * (a[:-1].conj() * a[1:]).real)
    return q_exact(x, delta, kappa) - 4 / x**2 * overlap


def q_rayleigh(x, delta, kappa=1.0):
    beta = (kappa - 1) / (kappa + 2)
    return 4 / 9 * (delta**2 + 3 * beta**2) * x**4


def q_rule(x, delta):
    return 1 / (1 / q_rayleigh(x, delta) + 1 / 2)


def x_crossing(delta):
    return 4.5**0.25 / np.sqrt(abs(delta))


# Example inputs: rough typical values for Ge-like dots in Si
R = 2.5e-9
delta = 1.3
fraction = 0.01
v_L, v_T = 9.0e3, 5.4e3
temperature = 350.0
kappa_dot = 0.8
misfit, gruneisen = 0.04, 1.0
layer_spacing = 0.27e-9
anharm_A, anharm_C = 1.5e-19, 140.0
weak = 0.02

# Partial-wave sums against direct integration over scattering angle
mu, weight = np.polynomial.legendre.leggauss(120)
order, a = wave_coefficients(3.0, delta, kappa_dot)
pattern = abs(np.polynomial.legendre.legval(mu, (2 * order + 1) * a)) ** 2
assert np.isclose(2 / 9 * np.sum(weight * pattern),
                  q_exact(3.0, delta, kappa_dot), rtol=1e-9)
assert np.isclose(2 / 9 * np.sum(weight * (1 - mu) * pattern),
                  q_transport(3.0, delta, kappa_dot), rtol=1e-9)

# Long waves: large and small contrasts, density and stiffness
x_small = 0.02
for d, kap in [(delta, 1.0), (-0.6, 1.0), (5.0, 1.0), (0.0, 3.0),
               (delta, kappa_dot)]:
    ratio = q_exact(x_small, d, kap) / q_rayleigh(x_small, d, kap)
    assert abs(ratio - 1) < 0.01, (d, kap, ratio)

# Short waves: average over ripples; edge terms of order x^(-2/3) remain
x_large = np.linspace(200, 240, 81)
q_short = np.mean([q_exact(x, delta) for x in x_large])
q_short_tr = np.mean([q_transport(x, delta) for x in x_large])
assert abs(q_short / 2 - 1) < 0.05

# Crossing from the two numerically extracted asymptotes
x_c = x_crossing(delta)
x_c_numeric = (q_short * x_small**4 / q_exact(x_small, delta)) ** 0.25
assert abs(x_c_numeric / x_c - 1) < 0.02

# Shape of the rule at the crossing and its 10%-90% width
step = 1e-4
slope = (np.log(q_rule(x_c * np.exp(step), delta))
         - np.log(q_rule(x_c * np.exp(-step), delta))) / (2 * step)
x10 = brentq(lambda x: q_rule(x, delta) - 0.2, 0.1, 10)
x90 = brentq(lambda x: q_rule(x, delta) - 1.8, 0.1, 10)
assert abs(slope - 2) < 1e-5 and abs(q_rule(x_c, delta) - 1) < 1e-10
assert np.isclose(x10 * np.sqrt(3), x_c) and np.isclose(x90 / np.sqrt(3), x_c)

# Weak contrast: intermediate regime, eikonal form and geometric mean
x_cw = x_crossing(weak)
q_weak = q_exact(x_cw, weak)
assert abs(q_weak / (weak**2 * x_cw**2 / 2) - 1) < 0.05
for x in (50.0, 100.0, 200.0):
    p = 2 * x * (np.sqrt(1 + weak) - 1)
    eikonal = 2 - 4 * np.sin(p) / p + 4 * (1 - np.cos(p)) / p**2
    assert abs(q_exact(x, weak) / eikonal - 1) < 0.03
edge_low = brentq(lambda x: q_rayleigh(x, weak) - weak**2 * x**2 / 2, 0.5, 3)
edge_high = brentq(lambda x: weak**2 * x**2 / 2 - 2, 1, 1000)
assert np.isclose(np.sqrt(edge_low * edge_high), x_cw)
half_weak = brentq(lambda x: q_exact(x, weak) - 1, 40, 110)
half_dot = brentq(lambda x: q_exact(x, delta) - 1, 0.3, 1.5)

# Vector waves: power of a unit point force, far field against work at source
v_D = (3 / (1 / v_L**3 + 2 / v_T**3)) ** (1 / 3)
omega_c = x_c * v_D / R
rho = 2330.0


def radiated_power(omega):
    far_L = mu / (4 * np.pi * rho * v_L**2)
    far_T = np.sqrt(1 - mu**2) / (4 * np.pi * rho * v_T**2)
    flux = 0.5 * rho * omega**2 * (v_L * far_L**2 + v_T * far_T**2)
    return 2 * np.pi * np.sum(weight * flux)


k_L, k_T = omega_c / v_L, omega_c / v_T
h_step = 0.01 / k_T
im_wave = lambda k, r: np.sin(k * r) / r
curvature = 2 * ((im_wave(k_T, h_step) - k_T)
                 - (im_wave(k_L, h_step) - k_L)) / h_step**2
im_green = (k_T**3 + curvature) / (4 * np.pi * rho * omega_c**2)
assert np.isclose(0.5 * omega_c * im_green, radiated_power(omega_c), rtol=1e-4)

volume = 4 / 3 * np.pi * R**3
density = fraction / volume
omega_low = 0.05 * omega_c
force = omega_low**2 * delta * rho * volume
rate_low = density * v_D * np.pi * R**2 * q_rayleigh(omega_low * R / v_D, delta)
branch_shift = {}
for name, v_i in (("L", v_L), ("T", v_T)):
    incident = 0.5 * rho * v_i * omega_low**2
    sigma_i = force**2 * radiated_power(omega_low) / incident
    assert np.isclose(density * v_i * sigma_i, rate_low, rtol=1e-9)
    crossing_i = omega_low * (2 * np.pi * R**2 / sigma_i) ** 0.25
    branch_shift[name] = crossing_i / omega_c
    assert np.isclose(branch_shift[name], (v_i / v_D) ** 0.25)

# Accuracy of the rule for the example
x_scan = np.linspace(0.1, 20, 400)
ratios = np.array([q_exact(x, delta) / q_rule(x, delta) for x in x_scan])
assert 0.5 < ratios.min() and ratios.max() < 3
assert q_short_tr < 0.5 * q_short

# Example results and neglected effects
sigma_c = np.pi * R**2 * q_rule(x_c, delta)
rate_c = density * v_D * sigma_c
rate_anh = anharm_A * omega_c**2 * temperature * np.exp(-anharm_C / temperature)
beta = (kappa_dot - 1) / (kappa_dot + 2)
strain_change = 6 * gruneisen * misfit
beta_strain = strain_change / (3 + strain_change)
f_unit = v_D / (2 * np.pi * R) / 1e12


def dispersion_drop(x):
    half_phase = x * layer_spacing / (2 * R)
    return 100 * (1 - np.sin(half_phase) / half_phase)


print(f"radius R = {R*1e9:.1f} nm, density excess delta = {delta:.2f}")
print(f"volume fraction = {100*fraction:.1f} %, T = {temperature:.0f} K")
print(f"v_L = {v_L/1e3:.1f} km/s, v_T = {v_T/1e3:.1f} km/s")
print(f"Debye-average speed v_D = {v_D/1e3:.3f} km/s")
print(f"crossing x_c = {x_c:.4f}; from exact asymptotes {x_c_numeric:.4f}")
print(f"angular frequency omega_c = {omega_c/1e12:.3f} rad/ps")
print(f"crossing frequency = {omega_c/(2*np.pi)/1e12:.4f} THz")
print(f"crossing energy = {const.hbar*omega_c/const.e*1e3:.3f} meV")
print(f"wavelength at crossing = {2*np.pi*R/x_c*1e9:.2f} nm")
print(f"10% and 90% points of rule: x = {x10:.3f} and {x90:.3f}")
print(f"log slope of rule at crossing = {slope:.4f}")
print(f"pi R^2 = {np.pi*R**2*1e18:.2f} nm^2")
print(f"number density = {density*1e-27:.3e} nm^-3")
print(f"mean spacing n^(-1/3) = {density**(-1/3)*1e9:.1f} nm")
print(f"rule: mean free path at crossing = {1e9/(density*sigma_c):.1f} nm")
print(f"rule: short-wave mean free path = {5e8/(density*sigma_c):.1f} nm")
print(f"rule: scattering rate at crossing = {rate_c/1e9:.2f} 1/ns")
print("Table, cross sections in units of pi R^2:")
print("x, f(THz), Rayleigh, rule, exact total, exact transport")
for x in (0.25, 0.5, 1.0, x_c, 2.0, 4.0, 8.0, 16.0):
    print(f"{x:.3f}, {x*f_unit:.3f}, {q_rayleigh(x, delta):.4g}, "
          f"{q_rule(x, delta):.4g}, {q_exact(x, delta):.4g}, "
          f"{q_transport(x, delta):.4g}")
print(f"exact/rule for x 0.1-20: min {ratios.min():.3f} at x = "
      f"{x_scan[ratios.argmin()]:.2f}")
print(f"exact/rule for x 0.1-20: max {ratios.max():.3f} at x = "
      f"{x_scan[ratios.argmax()]:.2f}")
print(f"exact total reaches pi R^2 at x = {half_dot:.3f}")
print(f"mean exact total, x 200-240: {q_short:.4f} pi R^2")
print(f"mean exact transport, x 200-240: {q_short_tr:.4f} pi R^2")
print(f"weak contrast delta = {weak:.2f}: x_c = {x_cw:.2f}")
print(f"weak: true edges x = {edge_low:.4f} and {edge_high:.1f}")
print(f"weak: exact total at x_c = {q_weak:.5f} pi R^2")
print(f"weak: rule/exact at x_c = {q_rule(x_cw, weak)/q_weak:.1f}")
print(f"weak: exact total reaches pi R^2 at x = {half_weak:.1f}")
print(f"branch crossing/omega_c: L {branch_shift['L']:.3f}, "
      f"T {branch_shift['T']:.3f}")
print(f"stiffness ratio {kappa_dot:.2f} adds to scalar Rayleigh: "
      f"{100*3*beta**2/delta**2:.2f} %")
print(f"exact total at x_c with that stiffness / without: "
      f"{q_exact(x_c, delta, kappa_dot)/q_exact(x_c, delta):.3f}")
print(f"misfit {100*misfit:.0f} %, Grueneisen {gruneisen:.1f}: "
      f"rough stiffness change in a rigid host {100*strain_change:.0f} %")
print(f"that change alone adds to scalar Rayleigh: "
      f"{100*3*beta_strain**2/delta**2:.2f} %")
print(f"layer spacing = {layer_spacing*1e9:.2f} nm")
print(f"dispersion in a simple chain model lowers frequency: {dispersion_drop(x_c):.3f} % at x_c, "
      f"{dispersion_drop(8.0):.2f} % at x = 8")
print(f"long-wave position-correlation factor = {1-8*fraction:.3f}")
print(f"anharmonic law A w^2 T exp(-C/T): A = {anharm_A:.1e} s/K, "
      f"C = {anharm_C:.0f} K")
print(f"anharmonic rate at crossing = {rate_anh/1e9:.3f} 1/ns")
print(f"anharmonic/particle rate at crossing = {100*rate_anh/rate_c:.2f} %")
print("every check passed")
```

Output:

```
radius R = 2.5 nm, density excess delta = 1.30
volume fraction = 1.0 %, T = 350 K
v_L = 9.0 km/s, v_T = 5.4 km/s
Debye-average speed v_D = 5.974 km/s
crossing x_c = 1.2774; from exact asymptotes 1.2854
angular frequency omega_c = 3.052 rad/ps
crossing frequency = 0.4858 THz
crossing energy = 2.009 meV
wavelength at crossing = 12.30 nm
10% and 90% points of rule: x = 0.738 and 2.213
log slope of rule at crossing = 2.0000
pi R^2 = 19.63 nm^2
number density = 1.528e-04 nm^-3
mean spacing n^(-1/3) = 18.7 nm
rule: mean free path at crossing = 333.3 nm
rule: short-wave mean free path = 166.7 nm
rule: scattering rate at crossing = 17.92 1/ns
Table, cross sections in units of pi R^2:
x, f(THz), Rayleigh, rule, exact total, exact transport
0.250, 0.095, 0.002934, 0.00293, 0.003052, 0.003027
0.500, 0.190, 0.04694, 0.04587, 0.05433, 0.05265
1.000, 0.380, 0.7511, 0.546, 0.8921, 0.7919
1.277, 0.486, 2, 1, 1.395, 1.103
2.000, 0.761, 12.02, 1.715, 2.865, 1.2
4.000, 1.521, 192.3, 1.979, 4.292, 1.28
8.000, 3.042, 3077, 1.999, 2.579, 1.42
16.000, 6.085, 4.922e+04, 2, 2.772, 0.6728
exact/rule for x 0.1-20: min 0.790 at x = 7.68
exact/rule for x 0.1-20: max 2.466 at x = 3.54
exact total reaches pi R^2 at x = 1.042
mean exact total, x 200-240: 2.0512 pi R^2
mean exact transport, x 200-240: 0.4253 pi R^2
weak contrast delta = 0.02: x_c = 10.30
weak: true edges x = 1.0607 and 100.0
weak: exact total at x_c = 0.02114 pi R^2
weak: rule/exact at x_c = 47.3
weak: exact total reaches pi R^2 at x = 75.3
branch crossing/omega_c: L 1.108, T 0.975
stiffness ratio 0.80 adds to scalar Rayleigh: 0.91 %
exact total at x_c with that stiffness / without: 1.316
misfit 4 %, Grueneisen 1.0: rough stiffness change in a rigid host 24 %
that change alone adds to scalar Rayleigh: 0.97 %
layer spacing = 0.27 nm
dispersion in a simple chain model lowers frequency: 0.079 % at x_c, 3.08 % at x = 8
long-wave position-correlation factor = 0.920
anharmonic law A w^2 T exp(-C/T): A = 1.5e-19 s/K, C = 140 K
anharmonic rate at crossing = 0.328 1/ns
anharmonic/particle rate at crossing = 1.83 %
every check passed
```
